# Interlayer thickness for polarization-aligned band edges in a GaN tunnel-junction contact: verification in Python

```python
# Result under test: in p-GaN / InGaN / n-GaN (n side toward +c) the polarization
# sheets -sigma, +sigma alone give an energy drop equal to the GaN gap at
#     t_star = eps_w * Eg_GaN / (e * sigma),
# whatever the doping, if the interlayer is coherent and free of carriers.
# Symbols: eps_w, eps_s = permittivity of interlayer and GaN; U = total drop (eV);
# delta_n = Ec-EF in n-GaN, delta_p = EF-Ev in p-GaN; Q = depletion charge per area.
# Working units: nm, eV, volt, elementary charge. Material data are rough typical values.
import numpy as np
from mpmath import polylog
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, expit

K = sc.e / sc.epsilon_0 * 1e9                       # e/eps0 in V nm
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m0) in eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / sc.e
GAP_GAN, EPS_GAN = 3.42, 10.4
M_E_GAN, M_H_GAN = 0.20, 1.5                        # density-of-states masses
M_E_WELL, M_H_WELL = 0.17, 1.8                      # interlayer masses
ACCEPTOR_DEPTH = 0.15                               # eV
GAP_SLOPE = -0.5e-3                                 # eV/K, rough
CB_SHARE = 0.65                                     # conduction share of gap difference


def layer(x, relaxed=0.0):
    """Strain, sheet charge and other data of In(x)Ga(1-x)N on GaN."""
    mix = lambda gan, inn: (1 - x) * gan + x * inn
    a = mix(3.19, 3.54)
    d = dict(strain=(1 - relaxed) * (3.19 - a) / a,
             e31=mix(-0.35, -0.57), e33=mix(1.27, 0.97),
             c13=mix(106e9, 92e9), c33=mix(398e9, 224e9),
             dpsp=mix(-0.034, -0.042) + 0.034,
             eps=mix(EPS_GAN, 15.0), gap=mix(GAP_GAN, 0.70) - 1.4 * x * (1 - x))
    d["dp"] = 2 * d["strain"] * (d["e31"] - d["e33"] * d["c13"] / d["c33"]) + d["dpsp"]
    d["sheet"] = d["dp"] / sc.e * 1e-18             # charges per nm^2
    d["field"] = K * d["sheet"] / d["eps"]          # V/nm
    d["t"] = GAP_GAN / d["field"]
    return d


X_IN = 0.25
W = layer(X_IN)
SIGMA, EPS_W, F_POL, T_STAR = W["sheet"], W["eps"], W["field"], W["t"]

# Elastic balance and Gauss's law solved together for out-of-plane strain and field
def coupled_field(coupling):
    matrix = np.array([[W["c33"] / 1e11, -coupling * W["e33"] * 1e8 / 1e11],
                       [W["e33"], EPS_W * sc.epsilon_0 * 1e8]])
    rhs = np.array([-2 * W["c13"] * W["strain"] / 1e11,
                    -W["dpsp"] - 2 * W["e31"] * W["strain"]])
    return -np.linalg.solve(matrix, rhs)[1] * 0.1    # V/nm, toward -c

eps_extra = W["e33"]**2 / W["c33"] / sc.epsilon_0
assert abs(coupled_field(0) / F_POL - 1) < 1e-9
assert abs(coupled_field(1) / (K * SIGMA / (EPS_W + eps_extra)) - 1) < 1e-9
t_converse = GAP_GAN / coupled_field(1)

# Fermi integral of order one half, normalized to exp(eta) for eta << 0
eta_grid = np.linspace(-200, 60, 2601)
u = np.linspace(0, 10.5, 1501)
fermi_table = (4 / np.sqrt(np.pi)) * (u[1] - u[0]) * np.sum(
    u**2 * expit(eta_grid[:, None] - u**2), axis=1)
log_fermi = CubicSpline(eta_grid, np.log(fermi_table))
fermi_half = lambda eta: np.exp(log_fermi(np.clip(eta, -200, 60)))
assert abs(fermi_half(0.0) + float(polylog(1.5, -1).real)) < 1e-5


def band_density(mass):
    return 2 * (mass * KT / (4 * np.pi * H2M))**1.5


def make_sides(na, nd):
    """Net ionized-dopant charge density against band bending, and Fermi positions."""
    nc, nv = band_density(M_E_GAN), band_density(M_H_GAN)
    def p_net(s):                                   # s = EF - Ev
        return na / (1 + 4 * np.exp((ACCEPTOR_DEPTH - s) / KT)) - nv * fermi_half(-s / KT)
    def n_net(s):                                   # s = Ec - EF
        return nd - nc * fermi_half(-s / KT)
    dp = brentq(p_net, -0.3, 0.8)
    dn = brentq(n_net, -0.8, 0.8)
    return dict(p=lambda b: p_net(dp + b), n=lambda b: n_net(dn + b), dp=dp, dn=dn)


def solve_poisson(t, drop, sides):
    """Nonlinear Poisson equation; returns outer charge and both band bendings."""
    n_out, n_in, length = 800, 60, 40.0
    h_out = np.full(n_out, length / n_out)
    h = np.r_[h_out, np.full(n_in, t / n_in), h_out]
    eps = np.r_[np.full(n_out, EPS_GAN), np.full(n_in, EPS_W), np.full(n_out, EPS_GAN)]
    doped = np.r_[h_out, np.zeros(n_in), h_out]
    width = np.zeros(len(h) + 1)
    width[:-1] += doped / 2
    width[1:] += doped / 2
    il, ir = n_out, n_out + n_in
    sheet = np.zeros(len(width))
    sheet[il], sheet[ir] = -SIGMA, SIGMA
    c = eps / h

    def density(psi):
        rho = np.zeros(len(psi))
        rho[:il + 1] = -sides["p"](psi[:il + 1])
        rho[ir:] = sides["n"](drop - psi[ir:])
        return rho

    def residual(psi):
        flux = c * np.diff(psi)
        return np.diff(flux) + K * (density(psi) * width + sheet)[1:-1]

    psi = np.r_[np.zeros(il), np.linspace(0, drop, n_in + 1), np.full(n_out, drop)]
    converged = False
    for _ in range(500):
        r = residual(psi)
        slope = (density(psi + 1e-5) - density(psi - 1e-5)) / 2e-5
        band = np.zeros((3, len(r)))
        band[0, 1:] = c[1:-1]
        band[2, :-1] = c[1:-1]
        band[1] = -(c[:-1] + c[1:]) + K * (width * slope)[1:-1]
        step = solve_banded((1, 1), band, -r)
        size = np.max(np.abs(step))
        if size < 1e-7:
            psi[1:-1] += step
            converged = True
            break
        factor, norm = min(1.0, 0.2 / size), np.linalg.norm(r)
        while factor > 1e-4:
            trial = psi.copy()
            trial[1:-1] += factor * step
            if np.linalg.norm(residual(trial)) < norm:
                break
            factor /= 2
        psi[1:-1] += factor * step
    assert converged
    well_slope = (psi[ir] - psi[il]) / t
    return EPS_W * well_slope / K - SIGMA, psi[il], drop - psi[ir]


NA, ND = 0.03, 0.05                                 # per nm^3
main = make_sides(NA, ND)
light = make_sides(0.01, 0.01)
U0 = GAP_GAN - main["dn"] - main["dp"]
T_FLAT = U0 / F_POL

def zero_charge_thickness(drop, sides):
    return brentq(lambda t: solve_poisson(t, drop, sides)[0],
                  0.75 * T_STAR, 1.2 * T_STAR, xtol=1e-6)

t_num_main = zero_charge_thickness(GAP_GAN, main)
t_num_light = zero_charge_thickness(GAP_GAN, light)
t_num_zero_bias = zero_charge_thickness(U0, main)
assert abs(t_num_main / T_STAR - 1) < 1e-4
assert abs(t_num_light / T_STAR - 1) < 1e-4
assert abs(t_num_zero_bias / T_FLAT - 1) < 1e-4

# Depletion approximation below t_star
N_RED = NA * ND / (NA + ND)

def depletion_charge(t, n_red):
    a, b = K / (2 * EPS_GAN * n_red), K * t / EPS_W
    rest = np.maximum(GAP_GAN - F_POL * t, 0)
    return (-b + np.sqrt(b * b + 4 * a * rest)) / (2 * a)

def separation(t, n_red):
    return t + depletion_charge(t, n_red) / n_red

t_half = T_STAR / 2
q_half = depletion_charge(t_half, N_RED)
xp, xn = q_half / NA, q_half / ND
edges = np.linspace(-xp, t_half + xn, 200001)
z = (edges[1:] + edges[:-1]) / 2
dz = edges[1] - edges[0]
volume_charge = np.where(z < 0, -NA, np.where(z > t_half, ND, 0.0))
enclosed = np.cumsum(volume_charge) * dz - SIGMA * ((z > 0) & (z < t_half))
drop_direct = np.sum(-K * enclosed / np.where((z > 0) & (z < t_half), EPS_W, EPS_GAN)) * dz
assert abs(drop_direct / GAP_GAN - 1) < 1e-3
q_half_full = solve_poisson(t_half, GAP_GAN, main)[0]
# The abrupt edge ignores the degenerate electron tail and acceptor freeze-out,
# together worth about 0.2 eV of bending, hence the wide tolerance.
assert abs(q_half / q_half_full - 1) < 0.15

N_CRIT = SIGMA / T_STAR
scan = np.linspace(0, T_STAR, 4001)
assert np.argmin(separation(scan, 0.9 * N_CRIT)) == len(scan) - 1
assert np.argmin(separation(scan, 1.1 * N_CRIT)) < len(scan) - 1
assert np.argmin(separation(scan, N_RED)) == len(scan) - 1

# Two-band tunnelling exponent inside the interlayer
def exponent(d):
    return np.pi / 4 * np.sqrt(M_E_WELL / H2M) * d["gap"]**1.5 / d["field"]

def kappa(position):
    e = W["field"] * position
    return np.sqrt(max(M_E_WELL / H2M * e * (1 - e / W["gap"]), 0))

path = W["gap"] / F_POL
assert abs(2 * quad(kappa, 0, path)[0] / exponent(W) - 1) < 1e-5

# Bound level of the notch: step on one side, linear rise on the other
STEP_E = CB_SHARE * (GAP_GAN - W["gap"])
STEP_H = (1 - CB_SHARE) * (GAP_GAN - W["gap"])

def notch_binding(field, step, mass):
    unit = (H2M / mass * field**2)**(1 / 3)
    v = step / unit
    if v <= 1.01879298:                             # first zero of Ai'
        return 0.0
    f = lambda y: airy(-y)[1] - np.sqrt(max(v - y, 0)) * airy(-y)[0]
    return step - unit * brentq(f, 1.01879298, min(v, 2.33810741))

hz = 0.02
zz = -10 + hz * (np.arange(1100) + 0.5)
hop = H2M / M_E_WELL / hz**2
potential = np.where(zz < 0, STEP_E, F_POL * zz)
level = eigh_tridiagonal(2 * hop + potential, np.full(len(zz) - 1, -hop),
                         select="i", select_range=(0, 0))[0][0]
bind_e = notch_binding(F_POL, STEP_E, M_E_WELL)
bind_h = notch_binding(F_POL, STEP_H, M_H_WELL)
assert abs(STEP_E - level - bind_e) < 3e-3

# Charge balance with GaN screening and, if wanted, carriers in the notches
bend = np.linspace(-0.3, 3.0, 6601)

def outer_table(net):
    area = cumulative_trapezoid(net(bend), bend, initial=0)
    area -= np.interp(0.0, bend, area)
    return np.sign(bend) * np.sqrt(2 * EPS_GAN / K * np.maximum(area, 0))

TABLES = dict(n=outer_table(main["n"]), p=outer_table(main["p"]))

def side_state(field, which, notches):
    step, mass, delta = ((STEP_E, M_E_WELL, main["dn"]) if which == "n"
                         else (STEP_H, M_H_WELL, main["dp"]))
    binding = notch_binding(field, step, mass) if notches else 0.0
    def carriers(b):
        if not notches or binding == 0.0:
            return 0.0
        return mass / (2 * np.pi * H2M) * KT * np.logaddexp(0, (binding - delta - b) / KT)
    f = lambda b: (SIGMA + np.interp(b, bend, TABLES[which]) - carriers(b)
                   - EPS_W * field / K)
    b = brentq(f, -0.3, 2.9)
    return b, carriers(b)

def balance(t, drop, notches, low, high):
    total = lambda f: (f * t + side_state(f, "n", notches)[0]
                       + side_state(f, "p", notches)[0] - drop)
    field = brentq(total, low * F_POL, high * F_POL)
    return field, side_state(field, "n", notches), side_state(field, "p", notches)

_, n_bare, p_bare = balance(0.6 * T_STAR, U0, False, 0.9, 2.0)
_, p_grid, n_grid = solve_poisson(0.6 * T_STAR, U0, main)
assert abs(n_bare[0] - n_grid) < 0.01 and abs(p_bare[0] - p_grid) < 0.01
f_notch, n_notch, p_notch = balance(T_STAR, U0, True, 0.6, 1.3)

t_relaxed = layer(X_IN, 0.2)["t"]
t_more_in = layer(X_IN + 0.02)["t"]
t_hot = (GAP_GAN + 100 * GAP_SLOPE) / F_POL

print(f"Indium fraction {X_IN:.2f}; temperature {TEMP:.0f} K")
print(f"GaN gap {GAP_GAN:.2f} eV; interlayer gap {W['gap']:.3f} eV")
print(f"Relative permittivity: GaN {EPS_GAN:.1f}, interlayer {EPS_W:.2f}")
print(f"In-plane strain {100*W['strain']:.2f} %")
print(f"e31 {W['e31']:.3f}, e33 {W['e33']:.3f} C/m2")
print(f"C13 {W['c13']/1e9:.1f}, C33 {W['c33']/1e9:.1f} GPa")
print(f"Spontaneous part of sheet charge {100*W['dpsp']:.2f} uC/cm2")
print(f"Sheet charge {100*W['dp']:.3f} uC/cm2 = {SIGMA*1e14:.3e} e/cm2")
print(f"Polarization field {10*F_POL:.3f} MV/cm")
print(f"Alignment thickness t_star {T_STAR:.3f} nm = {T_STAR*1e-9/sc.value('Bohr radius'):.1f} bohr")
print(f"Poisson zero-charge thickness, main doping {t_num_main:.3f} nm")
print(f"Same, Na = Nd = 1e19 cm-3: {t_num_light:.3f} nm")
print(f"Na {NA*1e21:.1e}, Nd {ND*1e21:.1e}, reduced N {N_RED*1e21:.3e} cm-3")
print(f"Acceptor depth {ACCEPTOR_DEPTH:.2f} eV; GaN masses e {M_E_GAN:.2f}, h {M_H_GAN:.2f} m0")
print(f"delta_n {main['dn']:.3f} eV; delta_p {main['dp']:.3f} eV")
print(f"Zero-bias drop U0 {U0:.3f} eV; reverse bias for alignment {GAP_GAN-U0:.3f} V")
print(f"Zero-bias flat-band thickness: formula {T_FLAT:.3f}, Poisson {t_num_zero_bias:.3f} nm")
print(f"Critical reduced doping {N_CRIT*1e21:.3e} cm-3")
print(f"Edge separation at t=0: {separation(0.0, N_RED):.2f} nm")
print(f"At t_star/2 = {t_half:.2f} nm: xp {xp:.2f}, xn {xn:.2f}, separation {separation(t_half, N_RED):.2f} nm")
print(f"Depletion charge there: abrupt {q_half*1e14:.3e}, Poisson {q_half_full*1e14:.3e} e/cm2")
print(f"Edge separation at t_star: {separation(T_STAR, N_RED):.2f} nm")
print(f"Forbidden path in interlayer {path:.2f} nm; band mass {M_E_WELL:.2f} m0")
print(f"Tunnelling exponent {exponent(W):.2f}; exp(-S) {np.exp(-exponent(W)):.2e}")
for xi in (0.15, 0.25, 0.35, 0.45):
    s = layer(xi)
    print(f"x={xi:.2f}: field {10*s['field']:.2f} MV/cm, t_star {s['t']:.2f} nm, S {exponent(s):.2f}")
print(f"With converse piezoelectric effect t_star {t_converse:.3f} nm ({100*(t_converse/T_STAR-1):.1f} %)")
print(f"With 20 % strain relaxation t_star {t_relaxed:.3f} nm")
print(f"With indium fraction {X_IN+0.02:.2f} t_star {t_more_in:.3f} nm")
print(f"At 100 K higher, gap slope {1000*GAP_SLOPE:.1f} meV/K: t_star {t_hot:.3f} nm")
print(f"Notch steps: electron {STEP_E:.3f}, hole {STEP_H:.3f} eV; hole mass {M_H_WELL:.1f} m0")
print(f"Notch binding at polarization field: electron {bind_e:.3f}, hole {bind_h:.3f} eV")
print("Estimate with notch carriers at t_star and zero bias:")
print(f"  field {10*f_notch:.3f} MV/cm; interlayer drop {f_notch*T_STAR:.3f} eV")
print(f"  outer bending: n side {n_notch[0]:.3f}, p side {p_notch[0]:.3f} eV")
print(f"  notch electrons {n_notch[1]*1e14:.2e}, holes {p_notch[1]*1e14:.2e} cm-2")
print("verified")
```

Running it gives:

```
Indium fraction 0.25; temperature 300 K
GaN gap 3.42 eV; interlayer gap 2.478 eV
Relative permittivity: GaN 10.4, interlayer 11.55
In-plane strain -2.67 %
e31 -0.405, e33 1.195 C/m2
C13 102.5, C33 354.5 GPa
Spontaneous part of sheet charge -0.20 uC/cm2
Sheet charge 3.807 uC/cm2 = 2.376e+13 e/cm2
Polarization field 3.723 MV/cm
Alignment thickness t_star 9.186 nm = 173.6 bohr
Poisson zero-charge thickness, main doping 9.186 nm
Same, Na = Nd = 1e19 cm-3: 9.186 nm
Na 3.0e+19, Nd 5.0e+19, reduced N 1.875e+19 cm-3
Acceptor depth 0.15 eV; GaN masses e 0.20, h 1.50 m0
delta_n -0.245 eV; delta_p 0.099 eV
Zero-bias drop U0 3.566 eV; reverse bias for alignment -0.146 V
Zero-bias flat-band thickness: formula 9.579, Poisson 9.579 nm
Critical reduced doping 2.587e+19 cm-3
Edge separation at t=0: 14.48 nm
At t_star/2 = 4.59 nm: xp 4.32, xn 2.59, separation 11.50 nm
Depletion charge there: abrupt 1.295e+13, Poisson 1.193e+13 e/cm2
Edge separation at t_star: 9.19 nm
Forbidden path in interlayer 6.65 nm; band mass 0.17 m0
Tunnelling exponent 17.38; exp(-S) 2.84e-08
x=0.15: field 2.27 MV/cm, t_star 15.07 nm, S 34.87
x=0.25: field 3.72 MV/cm, t_star 9.19 nm, S 17.38
x=0.35: field 5.14 MV/cm, t_star 6.66 nm, S 10.18
x=0.45: field 6.52 MV/cm, t_star 5.25 nm, S 6.40
With converse piezoelectric effect t_star 9.548 nm (3.9 %)
With 20 % strain relaxation t_star 11.635 nm
With indium fraction 0.27 t_star 8.531 nm
At 100 K higher, gap slope -0.5 meV/K: t_star 9.052 nm
Notch steps: electron 0.613, hole 0.330 eV; hole mass 1.8 m0
Notch binding at polarization field: electron 0.141, hole 0.103 eV
Estimate with notch carriers at t_star and zero bias:
  field 3.545 MV/cm; interlayer drop 3.257 eV
  outer bending: n side 0.250, p side 0.060 eV
  notch electrons 1.03e+13, holes 2.58e+12 cm-2
verified
```
